Why interband tunnelling in a tilted lattice peaks at particular fields

An electron sits in the lowest miniband of a semiconductor superlattice, and a voltage tilts the bands. A single pass through the narrowest gap would suggest a Zener rate that rises smoothly with field. But an electron that keeps its phase does not pass the gap once. It is Bragg reflected, returns after each Bloch period, and tries again. Whether the attempts add or cancel depends on the field, and at certain fields the transfer is far larger than at stronger fields nearby.

**The model and its conventions**

In the algebra ħ = 1. The potential energy of the tilt is +Fx, with F the size of the force on the electron, so downhill means towards smaller x. The lattice has period d, a lower band a and an upper band b, and an inversion-symmetric cell. Other bands, scattering and electron interaction are left out for now.

Each band is described by localized functions chosen so that position is diagonal within the band, with value nd in cell n. Between bands, position has elements x_l = ⟨a,n|x|b,n+l⟩. Since a is even and b odd about the cell centre, reflection gives x_(−l) = x_l. With hopping elements α_l and β_l in the two bands, the amplitudes obey

i da_n/dt = nFd a_n + Σ_l α_l a_(n+l) + F Σ_l x_l b_(n+l),

and the same with a and b exchanged and α replaced by β. Try a_n = e^{inκ(t)} A(t) and b_n = e^{inκ(t)} B̃(t), with κ(t) = κ0 − Fdt. Differentiating e^{inκ} produces nFd, which cancels the tilt. What remains is a two-level problem for each κ0:

i dA/dt = E_a(κ)A + F X(κ)B̃,  i dB̃/dt = E_b(κ)B̃ + F X(κ)A,

where E_a, E_b are the band energies and X(κ) = Σ_l x_l e^{ilκ} is real and even. Let D = E_b − E_a be the gap and Δ its average over κ. Apart from a common phase, the Hamiltonian is

h = ½[−D σz + 2FX σx].

**Attempts that add in phase**

After one Bloch period, T = 2π/(Fd), κ has moved by 2π and h repeats. The evolution over one period is a 2×2 unitary matrix of unit determinant,

U = cosθ − i sinθ (n·σ),

with n a unit vector. Since (n·σ)² = 1, N periods give

U^N = cosNθ − i sinNθ (n·σ).

The off-diagonal element has therefore grown by sinNθ/sinθ, and the probability of being in the upper band is

P_N = |U12|² sin²(Nθ)/sin²θ.

From U11 = cosθ − i n_z sinθ and n_x² + n_y² + n_z² = 1,

sin²θ = |U12|² + (Im U11)².

If |Im U11| is close to one, P_N never rises far above the single-attempt value. If Im U11 = 0, the prefactor is one and transfer can be complete, however small |U12| is. For weak coupling the lower-band amplitude gains only the phase ½∫D dt = ΔT/2, so U11 ≈ exp(iπΔ/(Fd)). This is real when

mFd = Δ, m = 1, 2, 3, …

**The same condition as level alignment**

At t = T the factors e^{−inFdT} equal one, so U also carries the true energies: e^{−iET} = e^{−i(ĒT ± θ)}, with Ē the mean band energy. The levels form two ladders, E = Ē ± θ/T + nFd.

For uncoupled bands the ladder states follow directly. With c(κ) = Σ_n c_n e^{−inκ}, multiplication by n becomes i∂/∂κ, and the lower band obeys

iFd dc/dκ = [E − E_a(κ)] c.

Periodicity in κ requires E = ε_a + n'Fd, with ε_a the average of E_a, and then

c(κ) = exp{−in'κ + i∫₀^κ (E_a − ε_a)dκ'/(Fd)}.

The mean position of this state is n'd, because the average of E_a − ε_a vanishes. The upper band gives ε_b + nFd in the same way. The two levels coincide when (n' − n)Fd = ε_b − ε_a = Δ. The upper-band partner therefore lies m = n' − n cells downhill: the drop of the potential over m cells pays for the gap.

**How strong the coupling is**

The element of Fx between the two ladder states is

V_m = F ∫ (dκ/2π) X(κ) exp{i[mκ + ∫₀^κ (D − Δ)dκ'/(Fd)]}.

Take nearest-cell terms, D = Δ + B cosκ with 0 < B < Δ, and X = x0 + 2x1 cosκ. The inner integral is z sinκ with z = B/(Fd). Using

∫ (dκ/2π) e^{i(νκ + z sinκ)} = (−1)^ν J_ν(z),

and noting that e^{±iκ} shifts ν by one and so reverses the sign,

V_m = (−1)^m F {x0 J_m − x1[J_(m+1) + J_(m−1)]}.

The recurrence J_(m+1) + J_(m−1) = (2m/z)J_m, with 2m/z = 2mFd/B = 2Δ/B at alignment, leaves

|V_m| = F |J_m(mB/Δ)| |x0 − 2x1Δ/B|.

The last factor is X evaluated where cosκ = −Δ/B, the complex κ at which the gap D closes.

That point also gives the large-m limit. The exponent f = im[κ + (B/Δ) sinκ] is stationary where D = 0, at κ = π + iα with coshα = Δ/B. There, apart from a phase, f = −m(α − tanhα), and f'' = −m tanhα. The Gaussian integral about this point gives

|J_m(mB/Δ)| ≈ exp[−m(α − tanhα)]/√(2πm tanhα).

Since m = Δ/(Fd), V_m² contains exp[−2Δ(α − tanhα)/(Fd)]. This is the Zener exponential: it sets the envelope, and alignment selects the fields. For B/Δ = 0.5 and m = 20 the estimate is 1.161×10⁻⁵ against a direct value of 1.151×10⁻⁵.

**The alignment field is shifted**

Levels that are not aligned still repel. In second order the upper level rises by

S = Σ_(j≠m) V_j²/(Δ − jFd),

and the lower level falls by the same amount. The near-degenerate pair is then split by

√[(Δ + 2S − mFd)² + 4V_m²],

so resonance lies near mFd = Δ + 2S. There each state is half in each band. For Δ = 1, B = 0.5, x0 = 0.02d and x1 = −0.002d, diagonalizing the chain gives half splittings of 0.00678, 0.00161 and 0.00057 for m = 1, 2, 3. The Bessel formula agrees to within 0.1%, and the two halves of each state lie 1.00, 2.00 and 3.00 cells apart.

**From oscillation to current**

Alignment alone gives a reversible oscillation, complete after a time π/(2|V_m|). A steady escape needs loss. Let the upper level decay at rate Γ and lie δ above the lower one:

i da/dt = Vb,  i db/dt = (δ − iΓ/2)b + Va.

If V is small compared with Γ, b follows a: b = −Va/(δ − iΓ/2). Inserting this in the first equation, |a|² decays at the rate ΓV²/(δ² + Γ²/4). Summing over partners,

R = Σ_j ΓV_j²/[(Δ − jFd)² + Γ²/4].

In the same model lattice with Γ = 0.1, the rate at Fd = 1 is 1.9×10⁻³, against 1.9×10⁻⁴ and 2.5×10⁻⁴ at fields 15% lower and higher. For V large compared with Γ the electron oscillates instead, and spends half its time in the lossy level; the decay rate then saturates near Γ/2.

Dephasing at rate γ acts similarly. The coherence ρ = ba* obeys i dρ/dt = (δ − iγ)ρ + V(|a|² − |b|²). Setting its derivative to zero and using d|b|²/dt = −2V Im ρ gives a transfer rate 2V²γ/(δ² + γ²) for each partner.

**A superlattice with 3 nm barriers**

Take 10 nm wells, 3 nm barriers of height 300 meV and a mass of 0.067 electron masses, so d = 13 nm. The envelope equation gives Δ = 99.1 meV and band widths of 7.05 and 31.8 meV. Since B is half the sum of the widths, B ≈ 19.4 meV. The dipoles are x0 = 2.378 nm and x1 = −0.436 nm. Then

x0 − 2x1Δ/B ≈ 2.38 + 2(0.436)(99.1)/19.4 ≈ 6.8 nm.

The next-cell dipole, though small, supplies almost two thirds of this, because it is multiplied by 2Δ/B ≈ 10. With all dipoles and band harmonics kept, a model with the same-cell dipole alone underestimates the coupling about threefold for m = 1 and nearly fivefold for m = 2.

For m = 1 the unshifted field is 99.1 meV/13 nm = 0.0762 MV/cm. The smallest two-band splitting occurs at 0.0813 MV/cm, which is 7% higher. The same-cell term explains the size: Fx0 ≈ 19.3 meV, so 2(Fx0)²/Δ ≈ 7.5 meV, compared with an actual displacement of 6.5 meV in Fd. For m = 2 the field moves from 0.0381 to 0.0389 MV/cm. The half splittings are 5.0 and 0.60 meV. Averaged over κ0, the transfer peaks at about 93% and 98%, after roughly 0.21 and 1.7 ps.

The m = 2 case shows the accumulation. One Bloch period of 0.082 ps transfers 0.53%, averaged over κ0, yet the largest transfer is 98%. The ratio gives sin²θ = 0.00533/0.977, hence θ = 0.074, and Nθ = π/2 needs about 21 periods, or 1.7 ps. At 0.0508 MV/cm, midway in the sense Fd = Δ/1.5, one period transfers 9.3%, but after any whole number of periods the transfer, averaged in the same way, stays below 10%. Most of this 9.3% is reversible mixing of the two bands by the field. Measured between the eigenstates of h, which include that mixing, one period transfers 1.6%, against 0.55% at m = 2. The single attempt is still the stronger one, but its successors cancel it.

**What the higher bands do**

With all higher bands included and an absorber at the downhill end, the escape rate is defined as the inverse mean time to leave, starting from a lower-band ladder state. In a chain of 11 cells it peaks near m = 2 at 0.0385 MV/cm with about 0.13 per ps. At 0.0508 MV/cm it is 0.0029 per ps, tens of times less at a field a third higher. The contrast between these two fields is robust, but the numbers are not converged. Doubling the absorber strength changes the peak height by 39%. Lengthening the chain to 19 cells roughly doubles the height and moves the peak up by at least 2% in field, while the rate at 0.0508 MV/cm varies by a factor of about two. Nor does the upper band act alone. The third band has its own ladder, which aligns with the first one five cells apart at 0.0393 MV/cm, too close to the m = 2 peak to be separated from it. Four cells apart they align at 0.049 MV/cm, where escape rises again, to about 0.06 per ps in the short chain and 0.08 per ps in an infinite lattice.

Near m = 1 no isolated peak stands at the two-band field. In the chain of 11 cells the rate is 0.20 per ps there, 0.33 at a field 18% lower and 0.72 at one 18% higher. With 19 cells the three values are 0.12, 0.09 and 0.63, so the rate at the lower end depends strongly on chain length, while the rise towards the upper end persists. The third ladder may explain part of that rise. The first and third band centres are 258.7 meV apart in the short chain, but about 255 meV apart in an infinite lattice. Their levels then align two cells apart at 0.098 MV/cm, close to the upper end of the scan at 0.0959 MV/cm. Three cells apart they align at 0.065 MV/cm, just below the lower end. In an infinite lattice the escape rate has maxima near both fields, but also at others, among them a strong one near 0.088 MV/cm, so the attribution remains tentative.

Thicker barriers weaken the coupling between cells. With 6 nm barriers, and well width, height and mass unchanged, the m = 1 peak does stand out: 0.0051 per ps at 0.0630 MV/cm, against 0.00005 and 0.0011 per ps at the ends of a scan reaching 8% below and above the two-band field. Lengthening the chain from 11 to 15 cells raises the peak by about 45% but leaves its field unchanged. The height is not converged: in an infinite lattice the peak is more than three times higher than in the 11-cell chain, at nearly the same field. The peak lies 2% below the two-band field of 0.0644 MV/cm, a difference comparable with the relative width 2|V_1|/(Fd) ≈ 1.5%, so the two-band value alone may miss the peak. A larger peak lies outside this scan, near 0.0755 MV/cm, where the first and third ladders align two cells apart. The price is speed, since the half splitting falls from 5.0 to 0.78 meV.

**Real structures and what to do about them**

The parameters are rough values for GaAs/AlGaAs, not a fit to a sample. Real structures break the assumptions of identical cells, a uniform field and long coherence.

- Layer thickness. Making every well 0.28 nm wider, about one monolayer, at fixed period lowers Δ by 3.8 meV, or 4%. At a fixed field tuned to m = 2, this reduces the largest two-band transfer from 98% to about 20%. The simple estimate 4V²/(δ² + 4V²) with V unchanged gives only 9%, but the thinner barrier also raises the half splitting from 0.60 to 0.76 meV. Wells narrower by the same amount give about 9%.
- Field uniformity. A field change δF detunes the pair by about m d δF, slightly less because the level shift also grows with field. Keeping this below 2|V_m| requires δF/F below 2|V_m|/(mFd), which is about 10% for m = 1 but 1.2% for m = 2. Space charge from doping must be judged against these figures.
- Mass. A mass 10% heavier lowers Δ by 6.9 meV and hence the unshifted fields by 7%. Nonparabolic bands (0.6 to 0.7 per eV) together with a barrier mass of 0.095 electron masses lower Δ by more, about 9 meV. They lower the first-to-third separation much further, from 255 to about 220 meV, so every third-ladder field quoted above moves down by 13 to 14%.
- Coherence. For a dephasing time of 0.3 ps, γ = 2.2 meV, and the m = 2 rate is 9.4 times the geometric mean of the rates at Fd = Δ/1.5 and Δ/2.5. For 0.03 ps, γ = 22 meV, and the ratio is 0.98: in this model the resonance is gone. The resonant term 2V²/γ has fallen to 0.03 meV, while the same-cell term, with V0 ≈ Fx0 = 9.3 meV, has grown to 2V0²γ/(Δ² + γ²) ≈ 0.37 meV. That background is an upper limit, because pure dephasing supplies the 99 meV for a same-cell transfer at no cost. A thermal bath would suppress this upward step by roughly exp(−Δ/kT). If every upward step is reduced by its own such factor, a rough estimate of the ratio is 1.2 at 300 K and 8 at 77 K. The resonance is then nearly lost at room temperature but may survive in the cold.

Thermal occupation is a smaller matter: exp(−Δ/kT) is 2% at 300 K. Tunnelling from the valence band is negligible here, with an exponent above 200 at the m = 1 field for a 1.5 eV gap. Phonon emission and transfer to other valleys are left out of the model, but in GaAs they are not small. Δ exceeds the 36 meV optical phonon energy, so an upper-band electron relaxes in a time of order 1 ps, no longer than the 1.7 ps needed at m = 2. The third band, centred about 0.29 eV above the band edge, lies near the L valley.

To use a resonance, compute the shifted field, and the coupling with the next-cell dipole included. Then refine both in a calculation with the higher bands, and check where the third ladder aligns. If it crowds m = 1, thicker barriers can separate the peaks at the price of slower transfer. Moving to m = 2 brings tighter limits on thickness and field, and the third ladder must be checked again there: with 3 nm barriers and a single parabolic mass it aligns within about 1% of the m = 2 field, but with nonparabolic bands and the heavier barrier mass it lies roughly 4 to 5% below that field. To suppress resonant leakage, keep mFd away from Δ + 2S by several times the larger of 2|V_m| and the level width, and keep the field away from the third-band alignments as well. The remaining figures are in the numerical output below.

Computed values

```
MODEL LATTICE (unit: mean gap; dipoles in periods)
B = 0.50, weak dipoles x0 = 0.02, x1 = -0.002
m=1: Fd=1.000647 half split=0.006784 Bessel=0.006784 cells apart=0.997
m=2: Fd=0.500125 half split=0.001608 Bessel=0.001609 cells apart=1.998
m=3: Fd=0.333373 half split=0.000569 Bessel=0.000569 cells apart=2.998
upper-band loss 0.1, m=1: escape rate 1.912e-03, 15 % below 1.875e-04, above 2.524e-04
upper-band loss 0.1, m=2: escape rate 1.211e-04, 15 % below 2.362e-05, above 3.529e-05
J_20(10): direct 1.1513e-05, envelope 1.1611e-05
SUPERLATTICE
well 10.0 nm, barrier 3.0 nm, height 300 meV, mass 0.067
mean gap Delta = 99.11 meV
lower band: centre 34.01 meV, width 7.05 meV
upper band: centre 133.12 meV, width 31.78 meV
first to third band, centres: 258.7 meV; aligned 2 cells apart at 0.0995 MV/cm
dipole same cell 2.378 nm, next cell -0.436 nm
Delta shift, basis 260 to 200: 0.0120 meV
Delta shift, 11 to 15 cells: 0.0002 meV
m=1: unshifted field 0.07624 MV/cm
m=1: two-band resonance field 0.08127 MV/cm
m=1: Fd = 105.65 meV, Bloch period 0.0391 ps
m=1: half splitting 5.0223 meV, first order 5.2372 meV
m=1: Bessel form, nearest cells only 5.0573 meV
m=1: full transfer time 0.206 ps
m=2: unshifted field 0.03812 MV/cm
m=2: two-band resonance field 0.03890 MV/cm
m=2: Fd = 50.58 meV, Bloch period 0.0818 ps
m=2: half splitting 0.5954 meV, first order 0.6417 meV
m=2: Bessel form, nearest cells only 0.4873 meV
m=2: full transfer time 1.737 ps
off-resonance field (m=1.5): 0.05083 MV/cm
m=2 transfer: one cycle 0.00533, largest 0.9766
off resonance: one cycle 0.09272, largest 0.0955
ALL BANDS, 3 nm BARRIERS (field / two-band field : rate in 1/ps)
m=1: 0.820: 0.329, 0.880: 0.0855, 0.940: 0.158, 1.000: 0.2, 1.060: 0.223, 1.120: 0.369, 1.180: 0.724
m=1: largest in window 0.7239 /ps at 0.09590 MV/cm; absorber x2: 11.31 %
m=2: 0.920: 0.00146, 0.947: 0.00415, 0.973: 0.0291, 1.000: 0.0479, 1.027: 0.00785, 1.053: 0.00359, 1.080: 0.00241
m=2: largest in window 0.1338 /ps at 0.03849 MV/cm; absorber x2: 38.93 %
rate off resonance (m=1.5): 0.002941 /ps
ALL BANDS, 6.0 nm BARRIERS, m=1
two-band field 0.06443 MV/cm, half splitting 0.7753 meV
peak field 0.06301 MV/cm, rate 0.005067 /ps; absorber x2: -4.15 %
rate 8 % below 4.55e-05, above 0.00112, at m=1.5 1.8e-07 /ps
NEGLECTED EFFECTS (3 nm barriers)
Delta shift, well +0.28 nm, barrier -0.28 nm: -3.83 meV
Delta shift, mass +10 %: -6.87 meV
dephasing time 0.3 ps: width 2.19 meV, m=2 contrast 9.410
dephasing time 0.03 ps: width 21.94 meV, m=2 contrast 0.982
77 K: kT = 6.64 meV, exp(-Delta/kT) = 3.26e-07
300 K: kT = 25.85 meV, exp(-Delta/kT) = 2.16e-02
valence tunnelling exponent at m=1: 223 (gap 1.5 eV, reduced mass 0.06)
```
